# Why distant-node resistance saturates in cubic but not square resistor lattices: a numerical check

```python
"""
Resistance between two nodes of an infinite lattice of equal resistors R.
Result under test, with r the distance in lattice pitches:
  cubic lattice : R(r)/R -> 2 g(0) = 0.5055, approached as -1/(2 pi r)
  square lattice: R(r)/R -> (ln r + Euler gamma + 1.5 ln 2)/pi, unbounded
g(r) is the Fourier integral of 1/eps(k), eps(k) = 4 sum_i sin(k_i/2)^2.
The cause under test is the weight of small wavevectors: eps ~ k^2.
All lattice resistances in the code are in units of R.
"""
import numpy as np
from scipy.special import ive, erf
from scipy.constants import mu_0

NODES, WEIGHTS = np.polynomial.legendre.leggauss(20)


def panels(a, b, count):
    """Composite Gauss-Legendre points and weights on [a, b]."""
    edges = np.linspace(a, b, count + 1)
    half = 0.5 * np.diff(edges)
    mid = 0.5 * (edges[1:] + edges[:-1])
    x = (mid[:, None] + half[:, None] * NODES).ravel()
    w = (half[:, None] * WEIGHTS).ravel()
    return x, w


K, WK = panels(0.0, np.pi, 600)
U = np.sin(K / 2)


def square(n, m=0):
    """Square lattice, displacement (n, m), one integral done by residues."""
    s = 2 * np.arcsinh(U)
    return np.sum(WK * (1 - np.exp(-m * s) * np.cos(n * K)) / np.sinh(s)) / np.pi


def square_massive(n, kappa2):
    """Square lattice with eps replaced by eps + kappa2, displacement (n, 0)."""
    q = 2 * U**2 + kappa2 / 2
    return np.sum(WK * (1 - np.cos(n * K)) / np.sqrt(q * (q + 2))) / np.pi


def triangular(n):
    """Triangular lattice, displacement n along a bond direction."""
    return np.sum(WK * (1 - np.cos(n * K)) / (U * np.sqrt(3 + U**2))) / (2 * np.pi)


def slab(n, layers, z):
    """Cubic lattice with a finite number of layers, both nodes in layer z."""
    total = 0.0
    for mode in range(layers):
        norm = (1 if mode == 0 else 2) / layers
        amp2 = norm * np.cos(np.pi * mode * (z + 0.5) / layers)**2
        gap = 4 * np.sin(np.pi * mode / (2 * layers))**2
        total += amp2 * square_massive(n, gap)
    return total


T_CUT = 1.5e4
LOGT, WT = panels(-25.0, np.log(T_CUT), 80)
TIME = np.exp(LOGT)


def green_cubic(x, y, z):
    """Heat-kernel integral; beyond T_CUT the kernel is a Gaussian."""
    kernel = ive(x, 2 * TIME) * ive(y, 2 * TIME) * ive(z, 2 * TIME)
    r = np.sqrt(x * x + y * y + z * z)
    if r == 0:
        tail = 1 / (4 * np.pi**1.5 * np.sqrt(T_CUT))
    else:
        tail = erf(r / (2 * np.sqrt(T_CUT))) / (4 * np.pi * r)
    return np.sum(WT * TIME * kernel) + tail


G0 = green_cubic(0, 0, 0)


def cubic(n):
    return 2 * (G0 - green_cubic(n, 0, 0))


def kirchhoff_box(dim, side, half, wired):
    """Solve Kirchhoff's equations in a box by conjugate gradients.
    wired: all outside nodes shorted (potential 0 by antisymmetry);
    otherwise the outside resistors are removed."""
    shape = (side,) * dim
    cuts = []
    for axis in range(dim):
        lo = [slice(None)] * dim
        hi = [slice(None)] * dim
        lo[axis], hi[axis] = slice(0, -1), slice(1, None)
        cuts.append((tuple(lo), tuple(hi)))
    degree = np.full(shape, 2.0 * dim) if wired else np.zeros(shape)
    if not wired:
        for lo, hi in cuts:
            degree[lo] += 1
            degree[hi] += 1

    def laplacian(v):
        out = degree * v
        for lo, hi in cuts:
            out[lo] -= v[hi]
            out[hi] -= v[lo]
        return out

    centre = side // 2
    a = (centre + half,) + (centre,) * (dim - 1)
    b = (centre - half,) + (centre,) * (dim - 1)
    res = np.zeros(shape)
    res[a], res[b] = 1.0, -1.0
    volt = np.zeros(shape)
    step = res.copy()
    rr = np.sum(res * res)
    for _ in range(5000):
        image = laplacian(step)
        alpha = rr / np.sum(step * image)
        volt += alpha * step
        res -= alpha * image
        new = np.sum(res * res)
        if new < 1e-18:
            break
        step = res + (new / rr) * step
        rr = new
    assert new < 1e-18
    return volt[a] - volt[b]


def torus_g0(n):
    """Explicit mode sum on an n*n*n periodic lattice, uniform mode left out."""
    e = 4 * np.sin(np.pi * np.arange(n) / n)**2
    eps = e[:, None, None] + e[None, :, None] + e[None, None, :]
    eps[0, 0, 0] = np.inf
    return np.sum(1 / eps) / n**3


def shell(dim, k_lo, k_hi):
    """Part of 2*integral(1/eps) from wavevectors of length k_lo..k_hi."""
    logk, wl = panels(np.log(k_lo), np.log(k_hi), 2)
    k = np.exp(logk)
    phi = 2 * np.pi * np.arange(32) / 32
    if dim == 2:
        kk = k[:, None]
        eps = 4 * (np.sin(kk * np.cos(phi) / 2)**2 + np.sin(kk * np.sin(phi) / 2)**2)
        angular = np.sum(1 / eps, axis=1) * 2 * np.pi / 32
    else:
        kk = k[:, None, None]
        c = NODES[None, :, None]
        s = np.sqrt(1 - c**2)
        eps = 4 * (np.sin(kk * s * np.cos(phi) / 2)**2
                   + np.sin(kk * s * np.sin(phi) / 2)**2 + np.sin(kk * c / 2)**2)
        angular = np.sum(WEIGHTS[None, :, None] / eps, axis=(1, 2)) * 2 * np.pi / 32
    return 2 * np.sum(wl * k**dim * angular) / (2 * np.pi)**dim


def finite_sheet(side, half):
    """Free square sheet, pair centred, exact sum over its cosine modes."""
    p = np.arange(side)
    norm = np.where(p == 0, 1.0, 2.0) / side
    lam = 4 * np.sin(np.pi * p / (2 * side))**2
    c = side // 2

    def wave(x):
        return np.cos(np.pi * p * (x + 0.5) / side)

    ax = norm * (wave(c + half) - wave(c - half))**2
    ay = norm * wave(c)**2
    eps = lam[:, None] + lam[None, :]
    eps[0, 0] = np.inf
    return np.sum(ax[:, None] * ay[None, :] / eps)


# Fourier formula against Kirchhoff's equations: strict two-sided bounds
low2, high2 = kirchhoff_box(2, 201, 5, True), kirchhoff_box(2, 201, 5, False)
low3, high3 = kirchhoff_box(3, 31, 3, True), kirchhoff_box(3, 31, 3, False)
assert low2 < square(10) < high2 and high2 - low2 < 0.01
assert low3 < cubic(6) < high3 and high3 - low3 < 0.01
print(f"square r=10, box bounds and formula (R): {low2:.5f} {high2:.5f} {square(10):.5f}")
print(f"cubic r=6, box bounds and formula (R): {low3:.5f} {high3:.5f} {cubic(6):.5f}")

# Neighbour values fixed by symmetry and current conservation
assert abs(square(1) - 1 / 2) < 1e-9
assert abs(cubic(1) - 1 / 3) < 1e-7
assert abs(triangular(1) - 1 / 3) < 1e-9
print(f"neighbours: square, cubic, triangular (R): "
      f"{square(1):.5f} {cubic(1):.5f} {triangular(1):.5f}")

# Saturation value by a separate mode sum, extrapolated in 1/size
saturation = 2 * G0
torus_limit = 2 * (2 * torus_g0(80) - torus_g0(40))
assert abs(torus_limit - saturation) < 5e-5
print(f"cubic saturation, heat-kernel integral (R): {saturation:.6f}")
print(f"cubic saturation, extrapolated mode sum (R): {torus_limit:.5f}")

# Weight of small wavevectors, decade by decade
for top in (0.1, 0.01):
    s2, s3 = shell(2, top / 10, top), shell(3, top / 10, top)
    assert abs(s2 / (np.log(10) / np.pi) - 1) < 2e-3
    assert abs(s3 / (0.9 * top / np.pi**2) - 1) < 2e-3
    print(f"shell k={top/10:g}..{top:g} per pitch: square {s2:.5f} R, cubic {s3:.6f} R")

# Large-distance laws
constant = np.euler_gamma + 1.5 * np.log(2)
law100 = (np.log(100) + constant) / np.pi
assert abs(square(100) - law100) < 2e-5
assert abs(square(60, 80) - law100) < 2e-5
print(f"square constant gamma+1.5 ln2: {constant:.5f}")
print(f"square r=100: axis, (60,80), log law (R): "
      f"{square(100):.6f} {square(60, 80):.6f} {law100:.6f}")
for xyz in ((30, 0, 0), (20, 20, 20)):
    v = np.array(xyz, float)
    r = np.sqrt(np.sum(v**2))
    found = green_cubic(*xyz) - 1 / (4 * np.pi * r)
    expected = (5 * np.sum(v**4) / r**4 - 3) / (32 * np.pi * r**3)
    assert abs(found / expected - 1) < 0.10
    print(f"cubic g-1/(4 pi r) at {xyz}: found {found:.3e}, law {expected:.3e}")
for n in (1, 10, 100):
    print(f"r={n}: square {square(n):.5f} R, cubic {cubic(n):.5f} R")
print(f"r=1000: square {square(1000):.5f} R")
print(f"distance where square reaches 5 R: {np.exp(5*np.pi-constant):.2e} pitches")

# Same coordination as the cube, but two-dimensional
tri_step = triangular(400) - triangular(200)
tri_law = np.log(2) / (np.sqrt(3) * np.pi)
assert abs(tri_step - tri_law) < 1e-4
print(f"triangular growth r=200 to 400 (R): found {tri_step:.5f}, law {tri_law:.5f}")

# Removing the small-k singularity makes the square lattice saturate
kappa2 = 1e-4
shunted = square_massive(1000, kappa2)
shunt_law = np.log(32 / kappa2) / (2 * np.pi)
assert abs(shunted - shunt_law) < 1e-3
assert abs(square_massive(1500, kappa2) - shunted) < 1e-4
print(f"shunted square, kappa^2={kappa2:g}, r=1000 (R): {shunted:.4f}, law {shunt_law:.4f}")

# Finite stack: cubic at short range, logarithmic at long range
assert abs(slab(10, 81, 40) - cubic(10)) < 1e-4
stack_step = slab(400, 10, 5) - slab(200, 10, 5)
stack_law = np.log(2) / (10 * np.pi)
assert abs(stack_step - stack_law) < 1e-5
print(f"81 layers, r=10: {slab(10, 81, 40):.5f} R; infinite cube {cubic(10):.5f} R")
print(f"10 layers, growth r=200 to 400 (R): found {stack_step:.6f}, law {stack_law:.6f}")

# Worked example: TiN mesh, rough inputs, SI units inside the program
pitch, width = 1000e-9, 50e-9
resistivity = 100e-8            # ohm m, equal to 100 microohm cm
current, distance = 10e-6, 100
segment = resistivity * pitch / width**2
r_sheet, r_cube = segment * square(distance), segment * cubic(distance)
print(f"TiN inputs: pitch {pitch*1e9:.0f} nm, wire {width*1e9:.0f} x {width*1e9:.0f} nm")
print(f"rough resistivity {resistivity*1e8:.0f} microohm cm; current {current*1e6:.0f} uA")
print(f"tap distance: {distance} pitches; segment resistance: {segment:.1f} ohm")
print(f"sheet: {r_sheet:.1f} ohm, drop {r_sheet*current*1e3:.2f} mV")
print(f"cubic network: {r_cube:.1f} ohm, drop {r_cube*current*1e3:.2f} mV")
print(f"cubic saturation: {segment*saturation:.1f} ohm")

# Sizes of neglected effects for the same mesh
sheet_1001 = finite_sheet(1001, distance // 2)
assert sheet_1001 > square(distance)
stack_10 = slab(distance, 10, 5)
assert stack_10 > cubic(distance)
print(f"finite 1001 x 1001 sheet: {segment*sheet_1001:.1f} ohm")
print(f"10 layers instead of infinite cube: {segment*stack_10:.1f} ohm")
print(f"crossing size, width/pitch: {100*width/pitch:.1f} %")
contact_rho = 1e-13             # ohm m^2, equal to 1e-9 ohm cm^2
print(f"two tap contacts at rough {contact_rho*1e4:.0e} ohm cm2: "
      f"{2*contact_rho/width**2:.0f} ohm")
temp_coeff, warming = 1e-3, 80.0
print(f"warming by {warming:.0f} K at rough {temp_coeff:g} per K: "
      f"{100*temp_coeff*warming:.0f} % of R")
free_path = 1e-9
print(f"rough mean free path {free_path*1e9:.0f} nm / width: {100*free_path/width:.0f} %")
branch = current / 4
oxide_heat = 1.0                # W/(m K), rough; heat path about one pitch
heating = branch**2 * segment / (oxide_heat * pitch)
print(f"current density next to a sheet tap: {branch/width**2*1e-4:.1e} A/cm2")
print(f"self-heating there, oxide at rough {oxide_heat:.0f} W/(m K): {heating*1e3:.1f} mK")
oxide_rho, oxide_thick = 1e13, 100e-9   # ohm m (1e15 ohm cm), m
leak = oxide_rho * oxide_thick / (2 * pitch * width)
print(f"leakage through {oxide_thick*1e9:.0f} nm oxide of rough {oxide_rho*100:.0e} ohm cm: "
      f"decay length {np.sqrt(leak/segment):.1e} pitches")
node_cap = 0.4e-15
f_limit = 1 / (2 * np.pi * segment * node_cap * distance**2)
print(f"rough node capacitance {node_cap*1e15:.1f} fF: "
      f"dc result holds well below {f_limit*1e-6:.0f} MHz")
print(f"inductive/resistive ratio of a segment there: "
      f"{2*np.pi*f_limit*mu_0*pitch/segment:.1e}")

print("all assertions hold")
```

It prints:

```
square r=10, box bounds and formula (R): 1.24601 1.24870 1.24735
cubic r=6, box bounds and formula (R): 0.47826 0.47966 0.47873
neighbours: square, cubic, triangular (R): 0.50000 0.33333 0.33333
cubic saturation, heat-kernel integral (R): 0.505462
cubic saturation, extrapolated mode sum (R): 0.50546
shell k=0.01..0.1 per pitch: square 0.73303 R, cubic 0.009121 R
shell k=0.001..0.01 per pitch: square 0.73294 R, cubic 0.000912 R
square constant gamma+1.5 ln2: 1.61694
square r=100: axis, (60,80), log law (R): 1.980555 1.980560 1.980558
cubic g-1/(4 pi r) at (30, 0, 0): found 7.377e-07, law 7.368e-07
cubic g-1/(4 pi r) at (20, 20, 20): found -3.207e-07, law -3.191e-07
r=1: square 0.50000 R, cubic 0.33333 R
r=10: square 1.24735 R, cubic 0.48951 R
r=100: square 1.98056 R, cubic 0.50387 R
r=1000: square 2.71349 R
distance where square reaches 5 R: 1.32e+06 pitches
triangular growth r=200 to 400 (R): found 0.12738, law 0.12738
shunted square, kappa^2=0.0001, r=1000 (R): 2.0174, law 2.0175
81 layers, r=10: 0.48954 R; infinite cube 0.48951 R
10 layers, growth r=200 to 400 (R): found 0.022064, law 0.022064
TiN inputs: pitch 1000 nm, wire 50 x 50 nm
rough resistivity 100 microohm cm; current 10 uA
tap distance: 100 pitches; segment resistance: 400.0 ohm
sheet: 792.2 ohm, drop 7.92 mV
cubic network: 201.5 ohm, drop 2.02 mV
cubic saturation: 202.2 ohm
finite 1001 x 1001 sheet: 794.4 ohm
10 layers instead of infinite cube: 230.2 ohm
crossing size, width/pitch: 5.0 %
two tap contacts at rough 1e-09 ohm cm2: 80 ohm
warming by 80 K at rough 0.001 per K: 8 % of R
rough mean free path 1 nm / width: 2 %
current density next to a sheet tap: 1.0e+05 A/cm2
self-heating there, oxide at rough 1 W/(m K): 2.5 mK
leakage through 100 nm oxide of rough 1e+15 ohm cm: decay length 1.6e+08 pitches
rough node capacitance 0.4 fF: dc result holds well below 99 MHz
inductive/resistive ratio of a segment there: 2.0e-06
all assertions hold
```
